# Why Direct and Wind Forces Sum to Zero in Neutral Conductors: test program

```python
# Result under test: in a neutral uniform conductor in steady state the direct
# forces (sum of Z_j e E) and the wind forces (all field-induced electronic
# forces on ions) add to zero when every momentum-receiving ion is counted.
# Symbols: E field, n electron density, k Fermi wave number, V potential,
# delta phase shift, tau relaxation time, m free mass, m* band mass.
# Internal calculations use atomic units (e = hbar = m = 1).
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE_J = sc.physical_constants["Hartree energy"][0]
RHO_AU = sc.hbar * BOHR / sc.e**2


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


# ---- Two interacting electrons and two unlike ions on a driven ring ----
def ring_test():
    length, points, field, dt, steps = 8.0, 48, 0.05, 0.02, 3000
    x = np.arange(points) * length / points
    q = 2 * np.pi * np.fft.fftfreq(points, length / points)
    ions = [(1.5, 0.7), (5.2, 1.2)]

    def well(center, depth):
        phase = 2 * np.pi * (x - center) / length
        return -depth * np.exp((np.cos(phase) - 1) / 0.3)

    one_body = sum(well(c, d) for c, d in ions)
    separation = x[:, None] - x[None, :]
    repulsion = 0.5 * np.exp(
        (np.cos(2 * np.pi * separation / length) - 1) / 0.4)
    potential = one_body[:, None] + one_body[None, :] + repulsion
    shift = 1e-4
    ion_force = sum(-(well(c + shift, d) - well(c - shift, d))
                    / (2 * shift) for c, d in ions)

    psi = np.ones((points, points), complex)
    relax_v = np.exp(-0.025 * potential)
    relax_t = np.exp(-0.05 * q**2 / 2)
    for _ in range(600):
        psi = relax_v * psi
        psi = np.fft.ifft2(np.fft.fft2(psi) * np.outer(relax_t, relax_t))
        psi = relax_v * psi
        psi /= np.linalg.norm(psi)

    def momentum(state, vector_potential):
        weight = np.abs(np.fft.fft2(state))**2
        weight /= weight.sum()
        return np.sum(weight * (q[:, None] + q[None, :])) \
            + 2 * vector_potential

    def force_on_ions(state):
        density = np.abs(state)**2
        return np.dot(density.sum(1) + density.sum(0), ion_force)

    start = momentum(psi, 0.0)
    half_v = np.exp(-0.5j * dt * potential)
    impulse = 0.5 * dt * force_on_ions(psi)
    for step in range(steps):
        a_mid = -field * (step + 0.5) * dt
        kinetic = np.exp(-0.5j * dt * (q + a_mid)**2)
        psi = half_v * psi
        psi = np.fft.ifft2(np.fft.fft2(psi) * np.outer(kinetic, kinetic))
        psi = half_v * psi
        factor = 0.5 if step == steps - 1 else 1.0
        impulse += factor * dt * force_on_ions(psi)
    duration = steps * dt
    change = momentum(psi, -field * duration) - start
    supplied = 2 * field * duration
    mismatch = abs(change + supplied + impulse) / supplied
    assert mismatch < 1e-5, mismatch
    return mismatch, impulse / supplied, change / supplied


# ---- Scattering by a Yukawa impurity with excess charge ----
LMAX = 14
ELL = np.arange(LMAX + 1)


def radial_waves(charge, kappa, k):
    h, count, first = 0.01, 2400, 30
    r = h * np.arange(count + 1)
    coefficients = [np.ones(LMAX + 1)]
    for order in range(1, 25):
        term = np.zeros(LMAX + 1)
        for j in range(order):
            term -= (2 * charge * (-kappa)**j / math.factorial(j)
                     * coefficients[order - 1 - j])
        if order >= 2:
            term -= k**2 * coefficients[order - 2]
        coefficients.append(term / (order * (order + 2 * ELL + 1)))
    u = np.zeros((count + 1, LMAX + 1))
    near = r[:first + 1, None]
    u[:first + 1] = near**(ELL + 1) * sum(
        c * near**j for j, c in enumerate(coefficients))
    rr = r[first:, None]
    curvature = (ELL * (ELL + 1) / rr**2
                 - 2 * charge * np.exp(-kappa * rr) / rr - k**2)
    weight = 1 - h**2 * curvature / 12
    gain = 2 + h**2 * curvature / weight
    y = np.zeros_like(weight)
    # The second starting value also comes from the convergent power series.
    second_r = r[first + 1]
    second_u = second_r**(ELL + 1) * sum(
        c * second_r**j for j, c in enumerate(coefficients))
    y[0], y[1] = weight[0] * u[first], weight[1] * second_u
    for i in range(1, len(y) - 1):
        y[i + 1] = gain[i] * y[i] - y[i - 1]
    u[first:] = y / weight
    i1, i2 = count, count - 150
    x1, x2 = k * r[i1], k * r[i2]
    j1, y1 = x1 * spherical_jn(ELL, x1), x1 * spherical_yn(ELL, x1)
    j2, y2 = x2 * spherical_jn(ELL, x2), x2 * spherical_yn(ELL, x2)
    det = j1 * y2 - j2 * y1
    c = (u[i1] * y2 - u[i2] * y1) / det
    d = (j1 * u[i2] - j2 * u[i1]) / det
    delta = np.arctan(-d / c)
    return r, u / (np.sign(c) * np.hypot(c, d)), delta


def make_impurity(charge, k):
    def friedel_error(kappa):
        delta = radial_waves(charge, kappa, k)[2]
        return 2 / np.pi * np.dot(2 * ELL + 1, delta) - charge

    low = 0.85 if charge > 0 else 0.60
    kappa = brentq(friedel_error, low, 1.6, xtol=1e-9)
    r, u, delta = radial_waves(charge, kappa, k)
    slope = np.zeros_like(r)
    slope[1:] = charge * np.exp(-kappa * r[1:]) * (
        1 / r[1:]**2 + kappa / r[1:])
    integrals = simpson(slope[:, None] * u[:, :-1] * u[:, 1:],
                        x=r, axis=0)
    force = 8 * np.pi / k**2 * np.sum(
        (ELL[:-1] + 1) * np.sin(delta[:-1] - delta[1:]) * integrals)
    amplitude = (2 * ELL + 1) * np.exp(1j * delta) * np.sin(delta) / k
    cosine, weights = np.polynomial.legendre.leggauss(48)
    cross = np.abs(np.polynomial.legendre.legval(cosine, amplitude))**2
    transport = 2 * np.pi * np.sum(weights * cross * (1 - cosine))
    assert abs(force / (k**2 * transport) - 1) < 1e-5
    return dict(kappa=kappa, force=force, transport=transport,
                amplitude=amplitude, delta=delta)


def boltzmann(k, impurities, densities, phonon_rate):
    mu, weights = np.polynomial.legendre.leggauss(32)
    azimuth = 2 * np.pi * np.arange(48) / 48
    sine = np.sqrt(1 - mu**2)
    cosine = (mu[:, None, None] * mu[None, :, None]
              + sine[:, None, None] * sine[None, :, None]
              * np.cos(azimuth))
    collision = phonon_rate * (np.tile(weights / 2, (32, 1)) - np.eye(32))
    for item, density in zip(impurities, densities):
        cross = np.abs(np.polynomial.legendre.legval(
            cosine, item["amplitude"]))**2
        kernel = 2 * np.pi * cross.mean(2) * weights
        collision += density * k * (kernel - np.diag(kernel.sum(1)))
    # Unit field; a constant distribution is conserved, hence least squares.
    phi = np.linalg.lstsq(collision, k * mu, rcond=1e-12)[0]
    moment = k / (2 * np.pi**2) * np.sum(weights * mu * phi)
    defect_forces = np.array([moment * item["force"]
                              for item in impurities])
    phonon_force = moment * k * phonon_rate
    conductivity = -moment * k
    return defect_forces, phonon_force, conductivity


# ---- Bloch electrons: host force and collision force ----
def crystal_test():
    spacing, strength, nk = 4.0, 0.10, 128
    g = 2 * np.pi / spacing * np.arange(-6, 7)
    v_matrix = strength * (np.eye(13, k=1) + np.eye(13, k=-1))
    gradient = 1j * (g[:, None] - g[None, :]) * v_matrix
    dk = 2 * np.pi / spacing / nk
    wave = -np.pi / spacing + dk * np.arange(nk)

    def bands(k):
        return np.linalg.eigh(np.diag((k + g)**2 / 2) + v_matrix)

    energy, velocity, host = np.zeros((3, nk))
    worst = 0.0
    for i, k in enumerate(wave):
        e, c = bands(k)
        p = c.T @ ((k + g)[:, None] * c)
        force = -c.T @ gradient @ c
        energy[i], velocity[i] = e[0], p[0, 0]
        host[i] = 2 * np.real(np.sum(
            force[0, 1:] * 1j * p[1:, 0] / (e[0] - e[1:])**2))
        d = 3e-4
        inverse_mass = (bands(k + d)[0][0] - 2 * e[0]
                        + bands(k - d)[0][0]) / d**2
        worst = max(worst, abs(host[i] - (1 - inverse_mass)))
    assert worst < 1e-3, worst
    chemical = bands(np.pi / (2 * spacing))[0][0]
    equilibrium = 1 / (1 + np.exp((energy - chemical) / 0.02))
    field_tau = 0.05
    harmonic = 2 * np.pi * np.fft.fftfreq(nk, dk)
    f = np.fft.ifft(np.fft.fft(equilibrium)
                    / (1 - 1j * field_tau * harmonic)).real
    host_share = np.sum(f * host) / f.sum()
    collision_share = -np.sum(velocity * (f - equilibrium)) \
        / (field_tau * f.sum())
    assert abs(host_share + collision_share - 1) < 1e-5
    return host_share, collision_share, worst


# ---- A film with completely diffuse walls ----
def wall_test(path_over_width):
    nodes, weights = np.polynomial.legendre.leggauss(300)
    c, w = (nodes + 1) / 2, weights / 2
    directional = 1.5 * (1 - c**2) * w
    local = 1 - np.exp(-c[:, None] / (path_over_width * c[None, :]))
    bulk = np.sum(w[:, None] * local * directional)
    arriving = 1 - np.exp(-1 / (path_over_width * c))
    wall = path_over_width * np.sum(directional * c * arriving)
    assert abs(bulk + wall - 1) < 1e-4
    return bulk, wall


ring_error, ring_wind, ring_change = ring_test()
host_share, collision_share, band_error = crystal_test()

# ---- Round inputs for the interconnect example ----
site_nm3 = 50.0
host_valence = 2
fractions = np.array([0.005, 0.0025])
valences = np.array([3, 1])
phonon_rho = 2.5       # micro-ohm cm
current = 2.0          # MA/cm2
temperature = 378.0    # K
width_nm = 40.0
rise_ps = 100.0

direct_host = host_valence * (1 - fractions.sum())
direct_defects = np.dot(fractions, valences)
electrons_per_site = host_valence + np.dot(
    fractions, valences - host_valence)
density_nm3 = site_nm3 * electrons_per_site
density_au = density_nm3 * 1e27 * BOHR**3
site_au = site_nm3 * 1e27 * BOHR**3
k_fermi = (3 * np.pi**2 * density_au)**(1 / 3)
impurities = [make_impurity(float(z - host_valence), k_fermi)
              for z in valences]
defect_density = fractions * site_au
phonon_rate = density_au * phonon_rho * 1e-8 / RHO_AU

cold_force, _, _ = boltzmann(k_fermi, impurities, defect_density, 0.0)
cold_total = np.dot(defect_density, cold_force) / site_au
cold_residual = (direct_host + direct_defects + cold_total) \
    / electrons_per_site
assert abs(cold_residual) < 1e-5, cold_residual

defect_force, phonon_force, sigma = boltzmann(
    k_fermi, impurities, defect_density, phonon_rate)
wind_defects = fractions * defect_force
wind_thermal = phonon_force / site_au
residual = (direct_host + direct_defects + wind_defects.sum()
            + wind_thermal) / electrons_per_site
assert abs(residual) < 1e-5, residual

rho_si = RHO_AU / sigma
field_si = rho_si * current * 1e10
unit_force = field_si * 1e-3  # e times field, in micro-eV/nm
density_si = density_nm3 * 1e27
tau = sc.m_e / (density_si * sc.e**2 * rho_si)
fermi_velocity = sc.hbar * k_fermi / BOHR / sc.m_e
path_nm = fermi_velocity * tau * 1e9
fermi_ev = k_fermi**2 / 2 * HARTREE_J / sc.e
drift = current * 1e10 / (density_si * sc.e)
bulk_share, wall_share = wall_test(path_nm / width_nm)
pinch = drift * sc.mu_0 * current * 1e10 * width_nm * 1e-9 / 4 / field_si

print("Microscopic ring test (atomic-unit model)")
show("momentum-balance mismatch / supplied impulse", ring_error)
show("electron impulse on ions / supplied impulse", ring_wind)
show("electron momentum change / supplied impulse", ring_change)
print("Crystal model: shares of total wind force")
show("host share between collisions", host_share)
show("share transferred in collisions", collision_share)
show("largest lattice-force vs curvature mismatch", band_error)
print("Interconnect example: inputs")
show("site density", site_nm3, "nm^-3")
show("host valence", host_valence)
show("valence-3 impurity fraction", 100 * fractions[0], "%")
show("valence-1 impurity fraction", 100 * fractions[1], "%")
show("phonon resistivity", phonon_rho, "micro-ohm cm")
show("current density", current, "MA/cm2")
show("temperature", temperature, "K")
show("line width", width_nm, "nm")
show("current rise time", rise_ps, "ps")
print("Interconnect example: intermediate values")
show("electrons per site", electrons_per_site)
show("electron density", density_nm3, "nm^-3")
show("Fermi wave number", k_fermi / (BOHR * 1e9), "nm^-1")
show("Fermi energy", fermi_ev, "eV")
for z, item in zip(valences, impurities):
    show(f"valence-{z} screening constant",
         item["kappa"] / (BOHR * 1e9), "nm^-1")
    show(f"valence-{z} transport cross section",
         item["transport"] * (BOHR * 1e9)**2, "nm2")
show("total resistivity", rho_si * 1e8, "micro-ohm cm")
show("electric field", field_si / 100, "V/cm")
show("relaxation time", tau * 1e15, "fs")
show("mean free path", path_nm, "nm")
show("drift speed", drift, "m/s")
print("Forces averaged per lattice site")
show("direct on host ions", direct_host * unit_force, "micro-eV/nm")
show("direct on impurities", direct_defects * unit_force, "micro-eV/nm")
for z, force in zip(valences, wind_defects):
    show(f"wind on valence-{z} impurities",
         force * unit_force, "micro-eV/nm")
show("wind on thermally displaced ions",
     wind_thermal * unit_force, "micro-eV/nm")
show("total force / total direct force", residual)
show("same ratio with defects only", cold_residual)
print("Force on one impurity: direct plus its own scattering")
for z, force in zip(valences, defect_force):
    show(f"valence-{z} force", (z + force) * unit_force, "micro-eV/nm")
    show(f"valence-{z} force / eE", z + force)
print("Sizes of neglected effects")
show("wind share on one pair of diffuse walls", wall_share)
show("wind share left in the film bulk", bulk_share)
show("ramp imbalance, tau / rise time", tau / (rise_ps * 1e-12))
show("thermal smearing, (kT/E_F)^2",
     (sc.k * temperature / sc.e / fermi_ev)**2)
show("multiple scattering, 1/(k_F path)",
     BOHR * 1e9 / (k_fermi * path_nm))
show("field nonlinearity, eE path/E_F",
     field_si * path_nm * 1e-9 / fermi_ev)
show("magnetic pinch force / electric force", pinch)
print("done: every assertion held")
```

Running it gives:

```
Microscopic ring test (atomic-unit model)
momentum-balance mismatch / supplied impulse: 4.6455e-09
electron impulse on ions / supplied impulse: -0.97718
electron momentum change / supplied impulse: -0.022824
Crystal model: shares of total wind force
host share between collisions: 0.11928
share transferred in collisions: 0.88072
largest lattice-force vs curvature mismatch: 8.6832e-06
Interconnect example: inputs
site density: 50 nm^-3
host valence: 2
valence-3 impurity fraction: 0.5 %
valence-1 impurity fraction: 0.25 %
phonon resistivity: 2.5 micro-ohm cm
current density: 2 MA/cm2
temperature: 378 K
line width: 40 nm
current rise time: 100 ps
Interconnect example: intermediate values
electrons per site: 2.0025
electron density: 100.12 nm^-3
Fermi wave number: 14.366 nm^-1
Fermi energy: 7.8626 eV
valence-3 screening constant: 22.187 nm^-1
valence-3 transport cross section: 0.04094 nm2
valence-1 screening constant: 16.572 nm^-1
valence-1 transport cross section: 0.013012 nm2
total resistivity: 3.1992 micro-ohm cm
electric field: 6.3983 V/cm
relaxation time: 11.079 fs
mean free path: 18.425 nm
drift speed: 1.2467 m/s
Forces averaged per lattice site
direct on host ions: 1.2701 micro-eV/nm
direct on impurities: 0.011197 micro-eV/nm
wind on valence-3 impurities: -0.24161 micro-eV/nm
wind on valence-1 impurities: -0.038396 micro-eV/nm
wind on thermally displaced ions: -1.0012 micro-eV/nm
total force / total direct force: 3.8046e-10
same ratio with defects only: 1.7409e-09
Force on one impurity: direct plus its own scattering
valence-3 force: -46.403 micro-eV/nm
valence-3 force / eE: -72.525
valence-1 force: -14.719 micro-eV/nm
valence-1 force / eE: -23.004
Sizes of neglected effects
wind share on one pair of diffuse walls: 0.16795
wind share left in the film bulk: 0.83205
ramp imbalance, tau / rise time: 0.00011079
thermal smearing, (kT/E_F)^2: 1.7163e-05
multiple scattering, 1/(k_F path): 0.0037782
field nonlinearity, eE path/E_F: 1.4993e-06
magnetic pinch force / electric force: 4.8972e-07
done: every assertion held
```
